# Local Threshold-Drift Exponent in Bias-Temperature Instability with Gaussian Activation Energies

## The exponent from a Gaussian distribution of barriers

A transistor has been stressed for 1000 s, its threshold drift has been fitted by a power of time, and someone must decide whether the fitted exponent may be carried to a ten-year lifetime. If the exponent is a constant of the degradation process, the extrapolation is a straight line on logarithmic axes. If it reflects the position of the experiment within a distribution of activation energies, it changes during the extrapolation, and the line can predict more drift than the defects are able to supply. For Gaussian-distributed barriers the local exponent can be calculated, and the decision then rests on numbers.

Consider a p-channel silicon transistor under constant negative gate bias and constant temperature $T$. Its threshold voltage moves to more negative values as defects near the silicon-oxide interface become positively charged. Let $\Delta V(t)>0$ be the magnitude of this drift after stress time $t$, averaged over many nominally identical devices. The local exponent is

$$
n(t)=\frac{d\ln\Delta V}{d\ln t}=\frac{t}{\Delta V}\frac{d\Delta V}{dt}.
$$

For a strict power law $\Delta V\propto t^a$ this definition gives $n=a$ at every time. For any other law it gives the slope of the tangent on logarithmic axes. The unit of voltage cancels, as does the unit of time.

The model has four assumptions. Each defect charges independently of the others; charging is irreversible during stress; every charged defect contributes the same voltage; and the defects differ in their activation energy $E$ but share an attempt time $\tau_0$. A defect with barrier $E$ then has the time constant

$$
\tau(E)=\tau_0\exp\!\left(\frac{E}{kT}\right),
$$

where $k$ is Boltzmann's constant. If $p$ is the probability that the defect has charged, the uncharged probability $1-p$ feeds the reaction:

$$
\frac{dp}{dt}=\frac{1-p}{\tau(E)},\qquad p(0)=0.
$$

Hence $1-p$ decays exponentially from one, and

$$
p(E,t)=1-\exp\!\left[-\frac{t}{\tau(E)}\right].
$$

Let $g(E)$ be the normalized density of barriers, and let $\Delta V_{\max}$ be the drift when all defects are charged. Adding the equal contributions gives

$$
\frac{\Delta V(t)}{\Delta V_{\max}}
=\int_{-\infty}^{\infty}g(E)
\left\{1-\exp\!\left[-\frac{t}{\tau(E)}\right]\right\}dE.
$$

The Gaussian density has mean $\mu$ and standard deviation $\sigma$:

$$
g(E)=\frac{1}{\sigma}\,\phi\!\left(\frac{E-\mu}{\sigma}\right),
\qquad
\phi(s)=\frac{e^{-s^2/2}}{\sqrt{2\pi}}.
$$

It extends formally to negative barriers, which have no meaning as activation energies. Their weight must be small for the model to be usable.

The charging probability changes rapidly with energy. Define the barrier front by $\tau(E_f)=t$, which gives

$$
E_f(t)=kT\ln\frac{t}{\tau_0}.
$$

For a barrier at $E=E_f+u\,kT$, the ratio $t/\tau$ equals $e^{-u}$, so

$$
p=1-\exp(-e^{-u}).
$$

This is 0.9994 at $u=-2$, 0.63 at $u=0$ and 0.049 at $u=3$. The change from charged to uncharged therefore takes a few $kT$. If the distribution is much wider than $kT$, the transition can be replaced at leading order by a step: barriers below $E_f$ are charged and barriers above it are not. This is the sharp-front approximation, and the exponent formula depends on it.

With the step in place,

$$
\frac{\Delta V}{\Delta V_{\max}}
=\int_{-\infty}^{E_f}\frac{1}{\sigma}
\phi\!\left(\frac{E-\mu}{\sigma}\right)dE.
$$

Substitute $s=(E-\mu)/\sigma$, so that $dE=\sigma\,ds$. The factor $\sigma$ cancels, and the upper limit becomes

$$
z=\frac{E_f-\mu}{\sigma}
=\frac{kT\ln(t/\tau_0)-\mu}{\sigma}.
$$

The integral is the standard normal cumulative function:

$$
\Delta V=\Delta V_{\max}\Phi(z),\qquad
\Phi(z)=\int_{-\infty}^{z}\phi(s)\,ds.
$$

The saturated drift does not depend on time, so it drops out of the logarithmic derivative. Since $d\Phi/dz=\phi$ and $dz/d\ln t=kT/\sigma$, the chain rule gives

$$
\boxed{\,n(t)=\frac{kT}{\sigma}\,\frac{\phi(z)}{\Phi(z)}\,}
$$

for the sharp front. In terms of the barrier density the same result reads

$$
n=\frac{kT\,g(E_f)}{\int_{-\infty}^{E_f}g(E)\,dE}.
$$

When $\ln t$ increases by one, the front advances by $kT$. The numerator is the fraction of defects that would be reached in that advance at the present density, and the denominator is the fraction already charged. The exponent compares the two. It does not identify a reaction order or a diffusion law.

This form also shows what a strict power law would require. Write $G(E_f)$ for the integral in the denominator. Constant $n$ means $kT\,G'/G=n$, hence $G\propto\exp(nE_f/kT)$, an exponential accumulation of barriers. A Gaussian resembles an exponential over a limited energy range, and the drift resembles a power law over the corresponding range of time.

At the median time $t=\tau_0e^{\mu/kT}$ the front stands at $\mu$. There $z=0$, $\phi=1/\sqrt{2\pi}$ and $\Phi=1/2$, so

$$
n_{\rm median}=\frac{kT}{\sigma}\sqrt{\frac{2}{\pi}}.
$$

At late times $\Phi\to1$ and $n\to(kT/\sigma)\phi(z)$, which tends to zero because few barriers remain. For early times, with $z<0$, use $\phi(s)=-\phi'(s)/s$ and integrate by parts:

$$
\Phi(z)=\frac{\phi(z)}{|z|}
-\int_{-\infty}^{z}\frac{\phi(s)}{s^2}\,ds.
$$

The last integral is positive and is at most $\Phi(z)/z^2$, because $s^2\ge z^2$ throughout its range. With the abbreviation $\lambda=\phi(z)/\Phi(z)$ this gives

$$
|z|<\lambda\le |z|+\frac{1}{|z|}.
$$

Far below the median, therefore,

$$
n\simeq\frac{kT}{\sigma}|z|
=\frac{kT(\mu-E_f)}{\sigma^2}.
$$

This grows without bound as $z$ becomes more negative. Such growth signals a failure of the sharp front, which the second half examines.

The change of $n$ between the limits follows from $\phi'=-z\phi$:

$$
\frac{d\lambda}{dz}
=\frac{\phi'}{\Phi}-\frac{\phi^2}{\Phi^2}
=-\lambda(\lambda+z).
$$

Multiplying by one factor $kT/\sigma$ from the definition of $n$ and another from $dz/d\ln t$ gives

$$
\frac{dn}{d\ln t}
=-\left(\frac{kT}{\sigma}\right)^2\lambda(\lambda+z)
=-n\left(n+\frac{kT}{\sigma}z\right).
$$

To find the sign, consider $\phi+z\Phi$. Its derivative is $-z\phi+\Phi+z\phi=\Phi$, and it vanishes as $z\to-\infty$, since $|z|\Phi<\phi$ there. Thus

$$
\phi(z)+z\Phi(z)=\int_{-\infty}^{z}\Phi(s)\,ds>0.
$$

Division by $\Phi$ gives $\lambda+z>0$, so the sharp-front exponent falls throughout the stress. On logarithmic axes the drift curve is concave and lies below each of its tangents. A power law matched to its value and slope at one time overestimates the drift at every later time, provided that temperature, field and barrier distribution stay fixed.

Temperature acts in two ways. It changes the prefactor $kT$, and it moves the front. At fixed time, $\partial z/\partial\ln T=E_f/\sigma$, so

$$
\frac{\partial\ln n}{\partial\ln T}
=1-\frac{E_f}{\sigma}(\lambda+z).
$$

The first term raises $n$ in proportion to temperature. The second lowers it, for $E_f>0$, because a hotter device has progressed further through its barriers. The prefactor alone therefore does not tell how a measured exponent responds to heating.

For an example, take a 2.0 nm SiO$_2$ gate oxide at 125 °C, or 398.15 K, with an oxide field of 6 MV/cm. The chosen parameters are $\mu=1.5$ eV, $\sigma=0.3$ eV, $\tau_0=10^{-13}$ s and $10^{12}$ chargeable defects per cm$^2$. With relative permittivity 3.9, the oxide capacitance is

$$
C_{\rm ox}=\frac{3.9\,\varepsilon_0}{2.0\ {\rm nm}}
=1.727\ \mu{\rm F/cm^2}.
$$

If the charge is treated as a sheet at the interface, and $q$ is the elementary charge, the saturated drift is

$$
\Delta V_{\max}
=\frac{q(10^{12}\ {\rm cm^{-2}})}{C_{\rm ox}}
=92.8\ {\rm mV}.
$$

The thermal energy is $kT=0.03431$ eV, so $kT/\sigma=0.1144$. At 1000 s,

$$
\ln\frac{t}{\tau_0}=36.841,\qquad
E_f=1.264\ {\rm eV},
$$

$$
z=\frac{1.264-1.5}{0.3}=-0.787.
$$

The normal functions are $\phi=0.2928$ and $\Phi=0.2158$, and therefore

$$
n=0.1144\times\frac{0.2928}{0.2158}=0.155,
$$

$$
\Delta V=92.8\times0.2158=20.0\ {\rm mV}.
$$

At ten years, or $3.156\times10^8$ s, the logarithm is 49.504, the front is at 1.698 eV and $z=0.662$. Now $\phi=0.3205$ and $\Phi=0.7459$, which give $n=0.049$ and $\Delta V=69.2$ mV. The exponent has fallen to about a third of its value at 1000 s. The median time, $9.7\times10^5$ s, lies between the two, and the exponent there is 0.091.

A power law tangent at 1000 s predicts something else for ten years:

$$
20.02\left(\frac{3.156\times10^8}{10^3}\right)^{0.1552}
=143\ {\rm mV}.
$$

This is 2.06 times the sharp-front drift at the same time, and it exceeds the saturated value of 92.8 mV. The tangent contains no information about the finite supply of defects.

The curvature at 1000 s is small enough to be overlooked in a short measurement. The formula gives

$$
\frac{dn}{d\ln t}
=-0.155(0.155-0.090)=-0.010.
$$

One decade is an increase of 2.303 in $\ln t$, so at this rate $n$ would fall by about 0.023 per decade. A fit over the one or two decades before 1000 s can look straight while its continuation over more than five decades is wrong by a factor of two or more, since its slope is an average over earlier times, when $n$ was larger.

In principle the curvature reveals the position in the distribution. Put $c=dn/d\ln t$. The decline law gives $(kT/\sigma)z=-n-c/n$, and division of $n=(kT/\sigma)\lambda$ by this quantity gives

$$
\frac{\lambda(z)}{z}=-\frac{n}{n+c/n}.
$$

Measured $n$ and $c$ thus fix $\lambda/z$. For negative $z$ the logarithmic slope of $\lambda/|z|$ is $-(\lambda+z)+1/|z|$, which is non-negative by the bound found above, while for positive $z$ the ratio $\lambda/z$ falls because $\lambda$ falls and $z$ rises. The sign of $\lambda/z$ selects the branch, and its value then selects $z$. After that, $\sigma=kT\lambda/n$ and $\Delta V_{\max}=\Delta V/\Phi(z)$. The weakness of the procedure is $c$: in the example it must be extracted from a change in $n$ of about 0.02 per decade.

## Finite front width and the conditions of real devices

The first half used barriers $E$ with Gaussian mean $\mu$ and width $\sigma$, and time constants $\tau=\tau_0e^{E/kT}$. With $E_f=kT\ln(t/\tau_0)$, $z=(E_f-\mu)/\sigma$ and $\lambda=\phi(z)/\Phi(z)$, a sharp front gave $\Delta V=\Delta V_{\max}\Phi(z)$ and $n=(kT/\sigma)\lambda$. It also gave $d\lambda/dz=-\lambda(\lambda+z)$, with $\lambda+z>0$. The example has $\mu=1.5$ eV, $\sigma=0.3$ eV, $\tau_0=10^{-13}$ s, $T=398.15$ K and $\Delta V_{\max}=92.8$ mV.

The step approximation can be repaired by following the random time at which a defect charges. Its probability of surviving uncharged to time $t$ is $e^{-t/\tau}$. The charging time can therefore be written $t_*=\tau X$, where $X$ is a random variable with density $e^{-x}$ for $x>0$. With $W=\ln X$,

$$
kT\ln\frac{t_*}{\tau_0}=E+kT\,W.
$$

The defect has charged by time $t$ when the right-hand side is at most $E_f$. Full first-order kinetics thus has the same structure as the sharp front, with $E$ replaced by $E+kTW$.

The mean and variance of $W$ follow from

$$
\langle e^{sW}\rangle=\int_0^\infty x^s e^{-x}\,dx=\Gamma(1+s).
$$

The product representation of the gamma function gives, for small $s$,

$$
\ln\Gamma(1+s)
=-\gamma s+\sum_{j=1}^{\infty}
\left[\frac{s}{j}-\ln\!\left(1+\frac{s}{j}\right)\right]
=-\gamma s+\frac{s^2}{2}\sum_{j=1}^{\infty}\frac{1}{j^2}+O(s^3),
$$

where $\gamma=0.577\ldots$ is Euler's constant. The coefficient of $s$ is the mean, and that of $s^2/2$ is the variance. Since the sum of inverse squares is $\pi^2/6$, $W$ has mean $-\gamma$ and variance $\pi^2/6$. Because $E$ and $W$ are independent, the effective barrier has

$$
\tilde\mu=\mu-\gamma kT,\qquad
\tilde\sigma^2=\sigma^2+\frac{\pi^2(kT)^2}{6}.
$$

The distribution of $E+kTW$ is not Gaussian, since $W$ is skewed. Its skewness is of order $(kT/\sigma)^3$, however, so for a wide barrier distribution a Gaussian with the corrected mean and width is a good replacement outside the far early tail:

$$
n\simeq\frac{kT}{\tilde\sigma}
\frac{\phi(\tilde z)}{\Phi(\tilde z)},
\qquad
\tilde z=\frac{E_f-\tilde\mu}{\tilde\sigma}.
$$

In the example $\tilde\mu=1.480$ eV and $\tilde\sigma=0.303$ eV. The repaired formula gives $n=0.147$ and 22.1 mV at 1000 s, and $n=0.046$ and 70.9 mV at ten years. The full kinetic integral, summed on a uniform grid of barriers extending $10\sigma$ to either side of the mean and differentiated by central differences in $\ln t$, gives the same values to these digits.

The leading error of the sharp front comes from the shift in the mean, because the change in width is of second order in $kT/\sigma$. The shift replaces $z$ by $z+\gamma kT/\sigma$. Expanding $\Phi$ and $\lambda$ to first order gives

$$
\frac{\Delta V_{\rm full}}{\Delta V_{\rm sharp}}-1\simeq\gamma n,
\qquad
\frac{n_{\rm full}}{n_{\rm sharp}}-1
\simeq-\gamma\frac{kT}{\sigma}(\lambda+z).
$$

At 1000 s these estimates are $+9\%$ for the drift and $-3.8\%$ for the exponent. The full results differ from the sharp ones by $+10\%$ and $-5.2\%$. The remaining difference in the exponent, about $-1.4\%$, is close to the effect of the widening. The relative increase in width is $\delta=\pi^2(kT)^2/(12\sigma^2)=0.011$. It lowers the prefactor by $\delta$ and changes $z$ by $-z\delta$, so that

$$
\delta\ln n=-\delta\,[1-z(\lambda+z)]=-1.6\%.
$$

Full kinetics also has a ceiling that the sharp formula lacks. With $y=t/\tau(E)$ and $dy/d\ln t=y$, differentiation of the kinetic integral gives

$$
n_{\rm full}
=\frac{\int g(E)\,y e^{-y}\,dE}
{\int g(E)(1-e^{-y})\,dE}.
$$

For $y>0$, $e^y>1+y$. Multiplication by $e^{-y}$ and rearrangement give $ye^{-y}<1-e^{-y}$. The numerator is positive and smaller than the denominator, so $0<n_{\rm full}<1$. Independent, irreversible first-order charging from an uncharged start cannot produce a local exponent above one, whatever the barrier distribution.

A narrow distribution exposes the failure. At the same temperature, take $\sigma=0.05$ eV and the time at which $z=-2$. The sharp formula gives $n=1.63$, whereas full kinetics gives 0.78. Here $kT/\sigma$ is about 0.69, so the front is nearly as wide as the distribution it is supposed to cut. The boxed formula requires $kT/\sigma\ll1$ and a predicted $n$ well below one, and even then it is a leading-order result. In the wide example it overestimates $n$ by about 5% before the median, by 8% at ten years and by 11 to 14% for $z$ between 2 and 5.

For the wide distribution of the example the finite front does not rescue the power-law extrapolation. A tangent to the full kinetic curve at 1000 s predicts 142 mV at ten years, against 70.9 mV from the kinetics itself. The ratio is 2.00, close to the sharp-front ratio of 2.06.

Measurement can disturb the exponent far more than the front width does. Suppose that removing the stress for a reading lasting $t_d=1$ ms lowers every defect's barrier for recovery to $E-D$, with $D=0.3$ eV and the same $\tau_0$. Defects with the lowest $E$ charged first, and they also recover first. The recovery front lies at

$$
E_d=D+kT\ln\frac{t_d}{\tau_0}
=0.3+0.79=1.09\ {\rm eV}.
$$

In the sharp-front limit the surviving drift is proportional to $\Phi(z)-\Phi(z_d)$, with $z_d=(E_d-\mu)/\sigma$. Since $z_d$ does not depend on stress time,

$$
n_{\rm read}
=\frac{kT}{\sigma}\frac{\phi(z)}{\Phi(z)-\Phi(z_d)}.
$$

The loss reduces the denominator and leaves the numerator unchanged, so the apparent exponent rises. With full charging and recovery kinetics the exponent at 1000 s becomes 0.25 instead of 0.147, and the drift becomes 12.9 mV instead of 22.1 mV. At ten years the values are 0.052 and 61.7 mV. Carrying the delayed reading forward as a power law gives

$$
12.9\left(3.156\times10^5\right)^{0.25}\simeq 3\times10^2\ {\rm mV},
$$

about five times the delayed reading that the model predicts for ten years. This result depends on the assumed link between charging and recovery barriers. If the recovery barriers were independent of $E$, the reading would remove the same fraction at every stress time, and $n$ would not change.

Back reaction during the stress is a separate matter. Let each defect also discharge at a rate $k_r$, with barriers drawn independently from a Gaussian of mean 2.0 eV and width 0.3 eV and with the same $\tau_0$. With forward rate $k_f=1/\tau$, the charged probability becomes

$$
p=\frac{k_f}{k_f+k_r}
\left[1-e^{-(k_f+k_r)t}\right].
$$

A sum over both barrier distributions gives $n=0.146$ and 22.0 mV at 1000 s, hardly different from irreversible charging. At ten years it gives 0.039 and 67.7 mV, so the exponent is 14% below the irreversible value. By then the front stands at 1.70 eV, and about 16% of the back barriers lie below it, against 0.7% at 1000 s.

If the defects are hole traps inside the oxide, tunnelling spreads their attempt times. For a hole barrier $U=4.5$ eV and an effective mass $m=0.4$ electron masses, both rough, the decay constant of the wave function is $\kappa=\sqrt{2mU}/\hbar=6.87$ nm$^{-1}$. The tunnelling probability to depth $d$ varies as $e^{-2\kappa d}$, and the attempt time is lengthened by the inverse factor. This is equivalent to adding $2\kappa d\,kT$ to the barrier, which reaches 0.236 eV at 0.5 nm. For defects spread uniformly over that depth and given equal voltage weights, the kinetic calculation gives $n=0.175$ and 13.1 mV at 1000 s, then 0.067 and 58.1 mV at ten years. Almost all of this change would be absorbed if $\mu$ and $\sigma$ were fitted to measured drift at the same temperature: a Gaussian with mean near 1.62 eV and width near 0.31 eV gives nearly the same drift curve without tunnelling. The tunnelling shift should not be added to parameters that already include it.

Charge inside the oxide also alters the field that drives charging. Let a positive sheet charge $Q$ per area lie at depth $d$ in an oxide of thickness $h$ and permittivity $\varepsilon$. Under negative gate bias the field on its gate side is larger than that on its silicon side, $F_s$, by $Q/\varepsilon$. The oxide voltage is then $F_sh+Q(h-d)/\varepsilon$. The second term is the drift $\Delta V$. At fixed oxide voltage, $F_s$ must fall by $\Delta V/h$, at most 0.464 MV/cm here. With an assumed barrier increase of 0.05 eV per MV/cm of field lost, full charging would raise $\mu$ by $b=0.023$ eV.

Applying the present field to the whole stress history gives an upper estimate of the drift reduction in this model, because the earlier field was higher. The result is 21.6 mV at 1000 s and 69.2 mV at ten years. The exponent falls slightly at 1000 s, from 0.147 to 0.145, but rises at ten years, from 0.046 to 0.047. The change of sign follows from $f=\Phi(z-bf/\sigma)$, where $f=\Delta V/\Delta V_{\max}$. To first order in $b$,

$$
\delta\ln n\simeq
\frac{b}{\sigma}\left[(\lambda+z)\Phi-\phi\right].
$$

The first term appears because a higher mean barrier places the experiment earlier in the distribution, where $n$ is larger. The second is the progressive slowing caused by new charge. The bracket is negative at 1000 s and positive at ten years.

A mean exponent does not describe one small transistor. A gate of 30 nm by 100 nm contains 30 chargeable defects on average at the chosen density, and full kinetics charges 7.1 of them by 1000 s. If the number of defects follows a Poisson distribution and each has the same independent chance of having charged, the number charged is also Poisson. For equal voltage steps the standard deviation relative to the mean is $1/\sqrt{7.13}=0.37$. A random simulation of 20,000 such devices also gives 0.37. Unequal steps add their own variance, so this is a low estimate of device-to-device scatter when step heights vary.

The stress temperature matters when the result is transferred to use. With the field and barriers held at their stress values, full kinetics at 55 °C gives $n=0.178$ and 6.7 mV at 1000 s, then 0.092 and 36 mV at ten years. The exponent is larger than at 125 °C although $kT$ is smaller, because the cooler device has progressed less far through its barriers. This trend belongs to the single Gaussian chosen here; measured exponents are often nearly constant or rise with temperature, and such data would call for a different or additional distribution. A lower field in use would require its own value of $\mu$.

The parameters are rough values in the regime of negative-bias stress on thin silicon-oxide gates, not a fit to a particular technology. Exponents of roughly 0.1 to 0.25 are typical of such measurements, and the model's values at 1000 s fall in or at the edge of that range, with and without the reading delay. Real devices break the assumption of irreversible charging, since part of their drift recovers soon after stress is removed. In the delay estimate this moves the exponent at 1000 s by 70% relative to full kinetics without delay. The model also fixes the number of chargeable defects and gives them a single distribution. A second population with higher barriers, or defects created during stress, would raise the late drift, so the extrapolation through $\Phi$, which lies below the tangent power law, is not a safe upper bound for a real device. Gaussian barriers are themselves an assumption, although the weight of this Gaussian below zero energy, $3\times10^{-7}$, is negligible. The field of 6 MV/cm puts 1.2 V across the oxide and is 0.6 of a rough breakdown strength of 10 MV/cm. That margin does not establish ten-year survival, which depends on wear-out processes outside the model.

For the extrapolation decision, a measured $n$ near 0.15 is therefore insufficient by itself. If charging is close to irreversible, the barriers are broad and nearly Gaussian, and stress conditions stay fixed, the drift should be extrapolated through $\Phi(\tilde z)$, with the distribution parameters constrained by data at several stress times, spanning enough decades to resolve the curvature. Data at several temperatures but a single stress time are not enough. Multiplying $\mu$, $\sigma$ and the value of $\ln(t/\tau_0)$ at that time by a common factor leaves the sharp-front $z$ unchanged at every temperature, yet it changes the drift predicted for later times. If the reading delay permits substantial recovery, that loss must enter the fit before the exponent is used to infer $\sigma$.
